# Phonon emission and absorption at the Fermi level with Pauli blocking: test program

```python
"""
Result under test: for a constant density of states and equilibrium phonons,
the phonon-emission and phonon-absorption channels contribute equally to the
linearised relaxation rate of an electron exactly at the Fermi level:
    emission = absorption = Gamma0 / sinh(x),   x = (phonon energy)/(kT).
u      : (electron energy - Fermi energy)/(kT)
N      : equilibrium phonon number, f : Fermi function
Gamma0 : golden-rule rate without the phonon-number factor
A channel holds out-scattering plus the Pauli term of the reverse process.
Example: lowest subband of a thin (001) silicon film, g-type phonon.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

rng = np.random.default_rng(4)
e, hbar, m0, kB = sc.e, sc.hbar, sc.m_e, sc.k


def fermi(u):
    return 1.0 / (np.exp(u) + 1.0)


def phonon_number(x):
    return 1.0 / np.expm1(x)


def channels_closed(u, x):
    """Derived emission and absorption channels in units of Gamma0."""
    n = phonon_number(x)
    return n + 1 - fermi(u - x), n + fermi(u + x)


def collision(f, n, dos_low, dos_up):
    """Full nonlinear df/dt of the middle states, split by partner level.
    Rows of f: energy E - phonon, E, E + phonon; columns: directions."""
    low, mid, up = f[0][None, :], f[1][:, None], f[2][None, :]
    from_low = n * low * (1 - mid) - (n + 1) * mid * (1 - low)
    from_up = (n + 1) * up * (1 - mid) - n * mid * (1 - up)
    return dos_low * from_low.mean(axis=1), dos_up * from_up.mean(axis=1)


def channels_numeric(u, x, dos_low=1.0, dos_up=1.0, odd=True):
    """Relaxation rates from numerical variation of the collision term."""
    half = rng.uniform(0.5, 1.0, (3, 6))
    shape = np.hstack([half, -half if odd else half])
    f0 = np.repeat(fermi(np.array([u - x, u, u + x]))[:, None], 12, axis=1)
    n, step = phonon_number(x), 1e-3
    for part in collision(f0, n, dos_low, dos_up):
        assert np.max(np.abs(part)) < 1e-12      # equilibrium is stationary
    plus = collision(f0 + step * shape, n, dos_low, dos_up)
    minus = collision(f0 - step * shape, n, dos_low, dos_up)
    return [-(p - q) / (2 * step * shape[1]) for p, q in zip(plus, minus)]


# --- general tests of the channel formulas -------------------------------
for x in (0.3, 1.0, 2.4, 5.0):
    n = phonon_number(x)
    for u in (-2.0, -0.5, 0.0, 0.7, 3.0):
        em, ab = channels_numeric(u, x)
        em_c, ab_c = channels_closed(u, x)
        assert np.allclose(em, em_c, rtol=1e-8, atol=1e-10)
        assert np.allclose(ab, ab_c, rtol=1e-8, atol=1e-10)
        ratio_em = (n + 1) * (1 - fermi(u - x)) / (1 - fermi(u))
        ratio_ab = n * (1 - fermi(u + x)) / (1 - fermi(u))
        assert np.allclose(em, ratio_em, rtol=1e-8)
        assert np.allclose(ab, ratio_ab, rtol=1e-8)
        denom = np.cosh(u) + np.cosh(x)
        assert np.allclose(em - ab, np.sinh(u) / denom, atol=1e-9)
        total = 1 / np.tanh(x / 2) - np.sinh(x) / denom
        assert np.allclose(em + ab, total, rtol=1e-8)
    em, ab = channels_numeric(0.0, x)
    assert np.allclose(em, 1 / np.sinh(x), rtol=1e-8)
    assert np.allclose(ab, 1 / np.sinh(x), rtol=1e-8)
    em_even, _ = channels_numeric(0.0, x, odd=False)
    assert np.max(np.abs(em_even * np.sinh(x) - 1)) > 0.05

# --- example parameters (rough typical silicon values) -------------------
T = 300.0
L_nm = 2.0
EF, Eph, Ef_type = 0.085, 0.062, 0.059        # eV, EF from subband bottom
mt, ml = 0.19, 0.916                          # units of free mass
D_eVcm = 11e8
rho = 2330.0
alpha = 0.5                                   # nonparabolicity, 1/eV
Xi_eV, sound = 9.0, 9.0e3                     # acoustic coupling, m/s
barrier, m_ox = 3.1, 0.42                     # oxide barrier (eV), mass
eps_si, eps_ox = 11.7, 3.9
layer_nm = 0.543 / 4
breakdown = 10.0                              # MV/cm, rough

L, m, omega = L_nm * 1e-9, mt * m0, Eph * e / hbar
D = D_eVcm * 100 * e
kT = kB * T / e
x = Eph / kT
n = phonon_number(x)
E_low, E_up = EF - Eph, EF + Eph
assert E_low > 0

# --- golden-rule prefactor: counted states and integrated overlap --------
box = 8e-6
idx = np.arange(-1150, 1151, dtype=float)
energy = (hbar * 2 * np.pi / box) ** 2 / (2 * m * e) * (
    idx[:, None] ** 2 + idx[None, :] ** 2)
assert energy[0, 1150] > E_up + 0.01
counted = [np.count_nonzero(np.abs(energy - E0) < 0.01)
           / (0.02 * e * box ** 2) for E0 in (E_low, E_up)]
del energy
g_formula = m / (2 * np.pi * hbar ** 2)
assert np.allclose(counted, g_formula, rtol=3e-3)   # lattice-count noise

s = np.linspace(0, 1, 801)
q = np.linspace(-100, 100, 2001)
overlap = np.cos(np.outer(q, s - 0.5)) @ (2 * np.sin(np.pi * s) ** 2) / 800
F_numeric = np.sum(overlap ** 2) * (q[1] - q[0]) / (2 * np.pi) / L
assert abs(F_numeric * L / 1.5 - 1) < 1e-4
coupling = hbar * D ** 2 / (2 * rho * omega)
gamma_direct = 2 * np.pi / hbar * coupling * np.mean(counted) * F_numeric
gamma0 = 3 * m * D ** 2 / (4 * rho * omega * hbar ** 2 * L)
assert abs(gamma_direct / gamma0 - 1) < 3e-3

# --- rates at and near the Fermi level -----------------------------------
em_F, ab_F = [v.mean() for v in channels_numeric(0.0, x)]
pieces = [(n + 1) * (1 - fermi(-x)), n * fermi(-x),
          n * (1 - fermi(x)), (n + 1) * fermi(x)]
assert np.allclose(pieces, 0.5 / np.sinh(x), rtol=1e-12)
rate_opt = gamma0 * (em_F + ab_F)
sheet = 4 * g_formula * kT * e * np.log1p(np.exp(EF / kT))

# --- neglected effects ---------------------------------------------------
dos_low, dos_up = 1 + 2 * alpha * E_low, 1 + 2 * alpha * E_up
em_np, ab_np = channels_numeric(0.0, x, dos_low, dos_up)
ratio_np = np.mean(em_np / ab_np)
assert abs(ratio_np - dos_low / dos_up) < 1e-8

h = 0.01                                      # nm
z = (np.arange(500) - 249.5) * h
inside = np.abs(z) < L_nm / 2
kin = hbar ** 2 / (2 * m0 * e) * 1e18         # eV nm^2


def film_levels(mass_z, potential):
    """Two lowest levels (eV) and the ground envelope, finite barriers."""
    mass = np.where(inside, mass_z, m_ox)
    link = kin / h ** 2 * 2 / (mass[1:] + mass[:-1])
    edge = kin / h ** 2 / m_ox
    diag = np.r_[edge, link] + np.r_[link, edge] + potential
    val, vec = eigh_tridiagonal(diag, -link, select='i', select_range=(0, 1))
    return val, vec[:, 0] / np.sqrt(h)


flat = np.where(inside, 0.0, barrier)
E_hard = kin * (np.pi / L_nm) ** 2 / ml


def matching(E):
    k = np.sqrt(ml * E / kin)
    kappa = np.sqrt(m_ox * (barrier - E) / kin)
    return k * np.tan(k * L_nm / 2) - ml / m_ox * kappa


levels, envelope = film_levels(ml, flat)
assert abs(levels[0] - brentq(matching, 1e-4, 0.999 * E_hard)) < 5e-4

eps = np.where(inside, eps_si, eps_ox)
last = levels[0]
for _ in range(30):
    density = envelope ** 2
    enclosed = np.cumsum(density) * h - 0.5 * density * h - 0.5
    slope = -e * sheet / sc.epsilon_0 * 1e-9 * enclosed / eps   # eV/nm
    hartree = np.r_[0, np.cumsum((slope[1:] + slope[:-1]) * h / 2)]
    hartree -= hartree.max()
    levels, envelope = film_levels(ml, flat + hartree)
    change, last = abs(levels[0] - last), levels[0]
assert change < 1e-7
fourfold, _ = film_levels(mt, flat + hartree)
next_subband = levels[1] - levels[0]
offset4 = fourfold[0] - levels[0]
assert next_subband > E_up and offset4 > EF + Ef_type
F_ratio = np.sum(envelope ** 4) * h / (1.5 / L_nm)
pop2 = 2 * mt * np.log1p(np.exp(EF / kT))
pop4 = 4 * np.sqrt(mt * ml) * np.log1p(np.exp((EF - offset4) / kT))
share4 = pop4 / (pop2 + pop4)

rate_ac = ((Xi_eV * e) ** 2 * m * kB * T
           / (hbar ** 3 * rho * sound ** 2) * 1.5 / L)
width = hbar * (rate_opt + rate_ac) / e
lost = np.arctan(width / 2 / E_low) / np.pi
step_shift = E_hard * ((L_nm / (L_nm - layer_nm)) ** 2 - 1)
oxide_field = e * sheet / (2 * eps_ox * sc.epsilon_0) / 1e8
assert oxide_field < breakdown


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Temperature", T, "K")
show("Film thickness", L_nm, "nm")
show("Fermi level above subband bottom", EF * 1e3, "meV")
show("g-type phonon energy", Eph * 1e3, "meV")
show("In-plane mass", mt, "m0")
show("Confinement mass", ml, "m0")
show("Intervalley coupling D", D_eVcm, "eV/cm")
show("Mass density", rho, "kg/m3")
show("kT", kT * 1e3, "meV")
show("x = phonon energy / kT", x)
show("sinh x", np.sinh(x))
show("Sheet density, twofold valleys", sheet / 1e4, "1/cm2")
show("Final energy after emission", E_low * 1e3, "meV")
show("Final energy after absorption", E_up * 1e3, "meV")
show("Phonon number N", n)
show("Occupation at E_F - phonon energy", fermi(-x))
show("Occupation at E_F + phonon energy", fermi(x))
show("Gamma0", gamma0 / 1e12, "1/ps")
show("Unblocked emission", gamma0 * (n + 1) / 1e12, "1/ps")
show("Unblocked absorption", gamma0 * n / 1e12, "1/ps")
show("Unblocked ratio emission/absorption", (n + 1) / n)
show("Each of the four pieces / Gamma0", pieces[0])
show("Emission channel / Gamma0 at E_F", em_F)
show("Absorption channel / Gamma0 at E_F", ab_F)
show("Emission channel at E_F", gamma0 * em_F / 1e12, "1/ps")
show("Absorption channel at E_F", gamma0 * ab_F / 1e12, "1/ps")
show("Total g-phonon rate at E_F", rate_opt / 1e12, "1/ps")
show("Relaxation time at E_F", 1e12 / rate_opt, "ps")
for u in (-0.5, 0.5):
    em, ab = channels_closed(u, x)
    show(f"Emission at E_F {u:+} kT", gamma0 * em / 1e12, "1/ps")
    show(f"Absorption at E_F {u:+} kT", gamma0 * ab / 1e12, "1/ps")
for temp in (200.0, 400.0):
    value = 2 * gamma0 / np.sinh(Eph * e / (kB * temp)) / 1e12
    show(f"Total rate at E_F, {temp:.0f} K, same E_F", value, "1/ps")
show("Nonparabolicity parameter", alpha, "1/eV")
show("Nonparabolic ratio emission/absorption, E from subband bottom", ratio_np, "", 3)
show("Oxide barrier", barrier, "eV")
show("Oxide tunnelling mass", m_ox, "m0")
show("Next subband above bottom, parabolic", next_subband * 1e3, "meV", 3)
show("Fourfold valleys above bottom, parabolic", offset4 * 1e3, "meV", 3)
show("f-type phonon energy", Ef_type * 1e3, "meV")
show("E_F + f-type phonon energy", (EF + Ef_type) * 1e3, "meV")
show("Electron share in fourfold valleys, parabolic", share4 * 100, "%", 2)
show("Overlap factor, self-consistent film/hard walls", F_ratio, "", 3)
show("Acoustic deformation potential", Xi_eV, "eV")
show("Sound velocity", sound / 1e3, "km/s")
show("Acoustic rate", rate_ac / 1e12, "1/ps", 2)
show("Level width at E_F, hbar x (optical+acoustic)", width * 1e3, "meV", 2)
show("Share below bottom after emission, width at E_F only", lost * 100, "%", 2)
show("One-layer thickness step", layer_nm, "nm", 3)
show("Level shift by that step, hard walls", step_shift * 1e3, "meV", 2)
show("Oxide field, each gate, twofold electrons only", oxide_field, "MV/cm", 2)
show("Rough oxide breakdown field", breakdown, "MV/cm", 2)
print("PASS")
```

Printed output:

```
Temperature: 300 K
Film thickness: 2 nm
Fermi level above subband bottom: 85 meV
g-type phonon energy: 62 meV
In-plane mass: 0.19 m0
Confinement mass: 0.916 m0
Intervalley coupling D: 1.1e+09 eV/cm
Mass density: 2330 kg/m3
kT: 25.85 meV
x = phonon energy / kT: 2.398
sinh x: 5.457
Sheet density, twofold valleys: 1.364e+13 1/cm2
Final energy after emission: 23 meV
Final energy after absorption: 147 meV
Phonon number N: 0.09996
Occupation at E_F - phonon energy: 0.9167
Occupation at E_F + phonon energy: 0.0833
Gamma0: 8.259 1/ps
Unblocked emission: 9.085 1/ps
Unblocked absorption: 0.8256 1/ps
Unblocked ratio emission/absorption: 11
Each of the four pieces / Gamma0: 0.09163
Emission channel / Gamma0 at E_F: 0.1833
Absorption channel / Gamma0 at E_F: 0.1833
Emission channel at E_F: 1.514 1/ps
Absorption channel at E_F: 1.514 1/ps
Total g-phonon rate at E_F: 3.027 1/ps
Relaxation time at E_F: 0.3303 ps
Emission at E_F -0.5 kT: 1.257 1/ps
Absorption at E_F -0.5 kT: 1.902 1/ps
Emission at E_F +0.5 kT: 1.902 1/ps
Absorption at E_F +0.5 kT: 1.257 1/ps
Total rate at E_F, 200 K, same E_F: 0.9057 1/ps
Total rate at E_F, 400 K, same E_F: 5.622 1/ps
Nonparabolicity parameter: 0.5 1/eV
Nonparabolic ratio emission/absorption, E from subband bottom: 0.892
Oxide barrier: 3.1 eV
Oxide tunnelling mass: 0.42 m0
Next subband above bottom, parabolic: 248 meV
Fourfold valleys above bottom, parabolic: 169 meV
f-type phonon energy: 59 meV
E_F + f-type phonon energy: 144 meV
Electron share in fourfold valleys, parabolic: 4.8 %
Overlap factor, self-consistent film/hard walls: 0.898
Acoustic deformation potential: 9 eV
Sound velocity: 9 km/s
Acoustic rate: 5.1 1/ps
Level width at E_F, hbar x (optical+acoustic): 5.3 meV
Share below bottom after emission, width at E_F only: 3.7 %
One-layer thickness step: 0.136 nm
Level shift by that step, hard walls: 15 meV
Oxide field, each gate, twofold electrons only: 3.2 MV/cm
Rough oxide breakdown field: 10 MV/cm
PASS
```
